\section*{The Landau Barrier to Uniform Polarisation Reversal near the Intrinsic Coercive Field}

\section*{The problem}

A ferroelectric film has a polarisation $P$ along its normal, the same at every point. Its Landau energy density at zero field is a smooth function $u(P)$. The film is in a state with $P>0$, and a field of magnitude $F$ points against the polarisation. The field component along the positive normal is then $-F$, the coupling energy is $-(-F)P=+FP$, and at fixed field the density to be minimised is
\begin{equation}
g(P;F)=u(P)+FP .
\label{g}
\end{equation}
Terms that depend on $F$ alone do not affect differences between states and are dropped.

As $F$ grows, the minimum at $P_m>0$ approaches the adjacent maximum at $P_s<P_m$. They merge at a polarisation $P_c$ when $F$ reaches the intrinsic coercive field $F_c$. The remaining distance to that field is $f=F_c-F\ge 0$. The barrier density is $\Delta=g(P_s;F)-g(P_m;F)$. It multiplies the whole volume that reverses, because the polarisation is assumed to stay uniform throughout.

The algebra is in atomic units, where $\varepsilon_0=1/(4\pi)$. Numbers are in the units of device work.

\section*{(a) How does the barrier change with the field?}

Express $d\Delta/dF$ through the two stationary polarisations, and write $\Delta$ as an integral over field.

\subsection*{Solution}

Both states satisfy $\partial g/\partial P=0$, that is,
\begin{equation}
u'(P)=-F .
\label{stat}
\end{equation}
When $F$ changes, each energy changes through its explicit dependence on $F$ and through the motion of the stationary point:
\begin{equation}
\frac{d}{dF}\,g(P_s;F)=\frac{\partial g}{\partial P}\bigg|_{P_s}\frac{dP_s}{dF}+P_s=P_s ,
\end{equation}
since the first term vanishes. The same holds at $P_m$. Subtracting,
\begin{equation}
\frac{d\Delta}{dF}=-(P_m-P_s).
\label{slope}
\end{equation}
The barrier falls with field at a rate equal to the polarisation gap between the two states. At $F_c$ the states coincide and $\Delta=0$, so integration from $F$ to $F_c$ gives
\begin{equation}
\Delta(F)=\int_F^{F_c}(P_m-P_s)\,dF'=\int_0^{f}(P_m-P_s)\,df' .
\label{int}
\end{equation}

\section*{(b) How does the barrier vanish at the coercive field?}

Find the leading behaviour of $\Delta$ as $f\to0$, assuming that $c_3=u'''(P_c)$ is not zero.

\subsection*{Solution}

At the merging point the slope and the curvature of $g$ both vanish, so $u'(P_c)=-F_c$ and $u''(P_c)=0$. Put $P=P_c+x$. The expansion of $u'$ begins
\begin{equation}
u'(P_c+x)=-F_c+\tfrac12c_3x^2+\dots
\end{equation}
Setting this equal to $-F$ gives
\begin{equation}
f=\tfrac12c_3x^2+\dots,\qquad x=\pm s,\qquad s=\sqrt{\frac{2f}{c_3}} .
\label{s}
\end{equation}
The two states exist for $F<F_c$, so $c_3>0$. The curvature of $g$ is $u''\simeq c_3x$. It is positive at $x=+s$, which is the minimum, and negative at $x=-s$, which is the maximum. The gap is therefore $2s$, and (\ref{int}) gives
\begin{equation}
\Delta\simeq2\sqrt{\frac{2}{c_3}}\int_0^f\sqrt{f'}\,df'
=\frac{4\sqrt2}{3}\,\frac{f^{3/2}}{\sqrt{c_3}}=\frac43fs .
\label{law}
\end{equation}
This is the three-halves law.

The energy itself gives the same answer. Near $P_c$ it is $g=\text{const}-fx+c_3x^3/6$. Since $c_3s^2=2f$, the cubic term at $x=s$ is $fs/3$. The values at $x=\pm s$ are thus $\mp\frac23fs$ relative to the constant, and their difference is $\frac43fs$.

The exponent has a simple reading. A barrier height scales as curvature times the square of the gap. Here the curvature $c_3s$ vanishes as $f^{1/2}$ and the squared gap as $f$.

\section*{(c) How large is the first correction, and when does the exponent change?}

Include the next two derivatives, $c_4=u''''(P_c)$ and $c_5=u^{(5)}(P_c)$. Then treat the case $c_3=0$.

\subsection*{Solution}

Stationarity now reads $f=c_3x^2/2+c_4x^3/6+c_5x^4/24+\dots$. Multiplication by $2/c_3$ gives
\begin{equation}
s^2=x^2(1+px+qx^2+\dots),\qquad p=\frac{c_4}{3c_3},\quad q=\frac{c_5}{12c_3}.
\end{equation}
Let $y=+s$ for the minimum and $y=-s$ for the maximum, so that $y$ has the sign of $x$. The square root is
\begin{equation}
y=x+\frac p2x^2+\left(\frac q2-\frac{p^2}{8}\right)x^3+\dots
\end{equation}
To invert it, insert $x=y+Ay^2+ky^3$, for which $x^2=y^2+2Ay^3+\dots$ and $x^3=y^3+\dots$. The coefficients of $y^2$ and $y^3$ on the right must vanish:
\begin{align}
A+\frac p2&=0, \\
k+pA+\frac q2-\frac{p^2}{8}&=0 .
\end{align}
Hence $A=-p/2$ and $k=5p^2/8-q/2$. The term $Ay^2$ moves both states by the same amount and cancels from the gap, as does every even power of $y$. What remains is
\begin{equation}
P_m-P_s=2s+2ks^3+O(s^5).
\end{equation}
Because $s^3\propto f^{3/2}$, its integral from $0$ to $f$ is $\frac25fs^3$. Equation (\ref{int}) then gives
\begin{equation}
\Delta=\frac43fs+\frac45kfs^3+\dots=\frac43fs\left[1+\frac35ks^2+\dots\right].
\label{corr}
\end{equation}
Since $s^2=2f/c_3$, the relative correction is of order $f$, with no term of order $\sqrt f$.

This was tested on the sixth-order energy $u=-P^2/2-P^4/4+P^6/6$ in reduced units, at $f=10^{-3}F_c$. The correction found from the numerical stationary points agreed with (\ref{corr}) to within 2\,\% of the correction itself.

Now let $c_3=0$. A minimum and a maximum can annihilate here if $u'+F_c$ has the same sign on both sides of $P_c$, so its first surviving term must be of even order. Take it to be $mx^4$ with $m>0$. Then $x=\pm(f/m)^{1/4}$, and
\begin{equation}
\Delta\simeq\frac{2}{m^{1/4}}\int_0^f f'^{1/4}\,df'=\frac85\,\frac{f^{5/4}}{m^{1/4}} .
\end{equation}
For $u'+F_c=x^4+0.3x^5$, numerical barriers at $f=10^{-6}$ and $10^{-8}$ give an exponent of 1.2500. The condition $c_3\neq0$ is therefore needed for the three-halves law.

\section*{(d) What is the barrier at every field for a quartic energy?}

Take $u=-\frac12\alpha P^2+\frac14\beta P^4$ with $\alpha,\beta>0$. Find $F_c$ and $\Delta(F)$, and compare the result with (b).

\subsection*{Solution}

At zero field $u'=-\alpha P+\beta P^3$ vanishes at $P=0$ and at $P=\pm P_0$, with $P_0=\sqrt{\alpha/\beta}$. The zero-field barrier density is
\begin{equation}
U_0=u(0)-u(P_0)=\frac{\alpha^2}{4\beta}=\frac{\alpha P_0^2}{4}.
\end{equation}
The curvature $-\alpha+3\beta P^2$ vanishes at $P_c=P_0/\sqrt3$, where $\beta P_c^2=\alpha/3$. Hence
\begin{equation}
F_c=-u'(P_c)=P_c\left(\alpha-\frac{\alpha}{3}\right)=\frac{2\alpha P_0}{3\sqrt3}.
\label{fc}
\end{equation}

To solve the cubic, put $P=(2P_0/\sqrt3)\cos\varphi$ and use $\beta P_0^2=\alpha$:
\begin{align}
\beta P^3-\alpha P&=\frac{8\alpha P_0}{3\sqrt3}\cos^3\varphi-\frac{6\alpha P_0}{3\sqrt3}\cos\varphi\nonumber\\
&=F_c\,(4\cos^3\varphi-3\cos\varphi)=F_c\cos3\varphi .
\end{align}
Stationarity requires $\cos3\varphi=-F/F_c$. Define
\begin{equation}
\delta=\tfrac13\arccos(F/F_c),
\end{equation}
which falls from $\pi/6$ at zero field to $0$ at $F_c$. Since $\cos(\pi\mp3\delta)=-\cos3\delta$, two solutions are $\varphi=\pi/3\mp\delta$. The upper sign gives the larger $P$. At zero field these solutions are $P_0$ and $0$, so they are the minimum and the maximum. The third solution, $\varphi=\pi+\delta$, is the reversed state, with $P<0$. The gap is
\begin{equation}
P_m-P_s=\frac{2P_0}{\sqrt3}\,2\sin\frac\pi3\,\sin\delta=2P_0\sin\delta .
\end{equation}

Now use (\ref{int}) with $F'=F_c\cos3\delta'$ and $dF'=-3F_c\sin3\delta'\,d\delta'$. The limits $F\to F_c$ become $\delta\to0$, and the minus sign reverses them:
\begin{align}
\Delta&=6P_0F_c\int_0^\delta\sin\delta'\sin3\delta'\,d\delta'\nonumber\\
&=3P_0F_c\int_0^\delta(\cos2\delta'-\cos4\delta')\,d\delta'\nonumber\\
&=3P_0F_c\,\tfrac12\sin2\delta\,(1-\cos2\delta)\nonumber\\
&=6P_0F_c\sin^3\delta\cos\delta .
\end{align}
The third line uses $\frac14\sin4\delta=\frac12\sin2\delta\cos2\delta$. From (\ref{fc}), $P_0F_c=8U_0/(3\sqrt3)$, so
\begin{equation}
\Delta=\frac{16}{\sqrt3}\,U_0\sin^3\delta\cos\delta .
\label{closed}
\end{equation}
At $\delta=\pi/6$ this is $(16/\sqrt3)(1/8)(\sqrt3/2)U_0=U_0$, as it must be.

Near the coercive field let $r=f/F_c=1-\cos3\delta$. Then $r=\frac92\delta^2(1-\frac34\delta^2+\dots)$, which inverts to $\delta^2=\frac{2r}9(1+\frac r6+\dots)$. Hence $\delta^3=(2r/9)^{3/2}(1+\frac r4+\dots)$. Also $\sin^3\delta\cos\delta=\delta^3(1-\delta^2+\dots)$ with $\delta^2\simeq2r/9$. Combining these,
\begin{equation}
\frac{\Delta}{U_0}=\frac{32\sqrt6}{81}\,r^{3/2}\left[1+\frac r{36}+\dots\right].
\label{series}
\end{equation}

The general law gives the same prefactor. Here $c_3=6\beta P_c=2\sqrt3\,\alpha/P_0$, so $F_c^3/c_3=4\alpha^2P_0^4/243$, whose square root is $8U_0/(9\sqrt3)$. Multiplication by $4\sqrt2/3$ gives $32\sqrt2/(27\sqrt3)=32\sqrt6/81$.

This prefactor is 0.968, close to the value 1 that would make the law correct at zero field as well. For the quartic energy the law is therefore useful far from the limit in which it was derived. That is a property of this energy and does not follow from (b); for the sixth-order energy of (c) the law is low by 16\,\% at zero field.

\section*{(e) What are the numbers for a hafnia film?}

Take a 10 nm film with $P_0=20\ \mu$C/cm$^2$ and $F_c=2$ MV/cm. These are rough round values in the regime of doped hafnia.

\subsection*{Solution}

From (d), $U_0=(3\sqrt3/8)P_0F_c$. In units of the elementary charge, volts and nanometres, $P_0=1.25\,e/\text{nm}^2$ and $F_c=0.2$ V/nm, so
\begin{equation}
U_0=0.650\times1.25\times0.2\ \text{eV/nm}^3=0.162\ \text{eV/nm}^3 .
\end{equation}
At $F=1.8$ MV/cm, $r=0.1$ and $r^{3/2}=0.0316$. The law gives
\begin{equation}
\Delta\simeq0.968\times0.162\times0.0316\ \text{eV/nm}^3=4.96\times10^{-3}\ \text{eV/nm}^3 .
\end{equation}
The closed form (\ref{closed}) gives $4.98\times10^{-3}$ eV/nm$^3$, or $4.98\times10^{-6}$ eV/\AA$^3$. Other fields are listed below. The last column is the local exponent $d\ln\Delta/d\ln f$, which by (\ref{slope}) equals $f(P_m-P_s)/\Delta$.

\begin{center}
\begin{tabular}{cccc}
$F$ (MV/cm) & $\Delta$ (eV/nm$^3$) & law$/\Delta$ & exponent\\
\hline
0 & 0.162 & 0.968 & 1.540\\
1.0 & 0.0563 & 0.985 & 1.516\\
1.8 & 0.00498 & 0.997 & 1.503\\
1.98 & 0.000157 & 1.000 & 1.500
\end{tabular}
\end{center}

Relative to (\ref{closed}), the law is low by 3.2\,\% at zero field and by 0.3\,\% at $0.9F_c$. The zero-field exponent is $F_cP_0/U_0=8/(3\sqrt3)=1.540$.

\section*{(f) Does the law survive an oxide interlayer?}

The film, of thickness $t_F$, is in series with a linear dielectric of thickness $t_D$ and relative permittivity $\varepsilon_D$. There is no charge at their interface. The voltage $V$ across the stack is held fixed.

\subsection*{Solution}

Let $E_F$ and $E_D$ be the fields along the positive normal. The voltage sum and the continuity of the displacement $D$ are
\begin{equation}
t_FE_F+t_DE_D=V,\qquad D=\varepsilon_0E_F+P=\varepsilon_0\varepsilon_DE_D .
\end{equation}
Eliminating $E_D$, and writing $t_*=t_F+t_D/\varepsilon_D$,
\begin{equation}
E_F=\frac V{t_*}-\lambda P,\qquad \lambda=\frac{t_D}{\varepsilon_0(\varepsilon_Dt_F+t_D)} .
\end{equation}

The potential per area at fixed voltage is the stored energy minus the source term $VD$. With $VD=t_FE_FD+t_DE_DD$ it becomes
\begin{equation}
G=t_F\left(u-E_FP-\tfrac12\varepsilon_0E_F^2\right)-\tfrac12t_D\varepsilon_0\varepsilon_DE_D^2 .
\end{equation}
Its derivative with respect to $P$ is
\begin{equation}
\frac{dG}{dP}=t_F(u'-E_F)-D\left(t_F\frac{dE_F}{dP}+t_D\frac{dE_D}{dP}\right).
\end{equation}
The last bracket is $dV/dP=0$. Inserting $E_F$ and integrating,
\begin{equation}
G=t_F\left[u+\tfrac12\lambda P^2-\frac V{t_*}P\right]+\text{const}.
\end{equation}
This is the original problem with $\alpha$ replaced by $\alpha-\lambda$ and $F$ by $-V/t_*$. For the quartic energy and uniform states, the three-halves law therefore holds in voltage as long as $\lambda<\alpha$. Since $F_c\propto\alpha^{3/2}$ at fixed $\beta$, the threshold voltage has magnitude
\begin{equation}
V_c=F_c\,(1-\lambda/\alpha)^{3/2}\,t_* .
\end{equation}

For 0.5 nm of SiO$_2$ with $\varepsilon_D=3.9$, $\lambda/\alpha=0.550$ and $t_*=10.13$ nm. Then $V_c=0.2\times0.450^{3/2}\times10.13$ V $=0.61$ V, against 2.0 V for the bare film. For uniform polarisation the double well disappears when $\lambda=\alpha$, at an interlayer thickness of 0.92 nm. This does not exclude states with domains of opposite polarisation, which the uniform model leaves out. Both numbers are sensitive to the inputs. A background permittivity of 10 in the film, $D=10\varepsilon_0E_F+P$, changes them to 0.81 V and 1.17 nm. With $P_0=30\ \mu$C/cm$^2$ at the same $F_c$ and no background they become 0.15 V and 0.61 nm, and with $50\ \mu$C/cm$^2$ an interlayer of 0.5 nm already removes the double well.

These figures require the polarisation to stay uniform and the interface to stay free of charge. Uniformity is doubtful, because the fold of the stack lies at $P=7.7\ \mu$C/cm$^2$, where the film's own curvature is $u''=-\lambda<0$. With an isotropic gradient energy of the size used in (g), the uniform state becomes unstable to an in-plane modulation before $V_c$: at about 0.50 V if the film has an in-plane permittivity of 10, and at about 0.46 V if it is 23. At zero voltage the polarisation relaxes to 13.4 $\mu$C/cm$^2$, and the field in the SiO$_2$ is then 38 MV/cm. That is about 2.6 times a rough breakdown field of 15 MV/cm, so the charge-free state could not be expected to last. Interface charge that stays fixed during reversal adds a constant to $E_F$ and shifts the threshold voltage. Charge that follows and partly cancels $P$ reduces $\lambda$.

\section*{(g) What does uniform reversal leave out?}

Estimate, for the bare film, the effect of a reversed nucleus and of temperature. Then set the model beside real films.

\subsection*{Solution}

\textbf{Nucleation.} Add a gradient energy $\frac12\kappa(dP/dz)^2$, where $z$ is an in-plane coordinate. At zero field $u+U_0=U_0(1-P^2/P_0^2)^2$. The wall equation $\kappa P''=u'(P)$ integrates to $\frac12\kappa P'^2=u+U_0$. It is solved by $P=P_0\tanh(z/w)$ with $\kappa P_0^2=2U_0w^2$. The gradient and Landau parts are equal, so with $v=P/P_0$ and $dz=w\,dv/(1-v^2)$ the wall energy per area is
\begin{equation}
\sigma=2U_0w\int_{-1}^{1}(1-v^2)\,dv=\frac83U_0w .
\end{equation}
A rough $w=0.5$ nm gives $\sigma=0.216$ eV/nm$^2$.

A reversed cylinder of radius $R$ through the film costs $2\pi Rt_F\sigma-\pi R^2t_F\Gamma$, where $\Gamma$ is the energy density gained by reversal. The maximum lies at $R=\sigma/\Gamma$ and has height $\pi t_F\sigma^2/\Gamma$. At $F=1$ MV/cm the radius is 0.87 nm and the barrier 5.9 eV. Uniform reversal of an isolated column 10 nm wide, with volume 785 nm$^3$ and no domain wall at its side, costs $785\times0.0563=44$ eV at the same field. The radius is comparable with the wall width and $\sigma$ was taken at zero field, so the nucleus barrier is a crude estimate. Solving $\kappa(P''+P'/\rho)=g'(P)$ for the cylindrical saddle at this field gives 4.6 eV.

\textbf{Temperature.} Suppose the column attempts reversal at a fixed rough rate of $10^{12}$ s$^{-1}$ during a pulse of $10^{-6}$ s. At 300 K it crosses a barrier of about $k_BT\ln10^6=0.357$ eV. Setting this equal to the column volume times the law,
\begin{equation}
r=\left(\frac{0.357}{785\times0.968\times0.162}\right)^{2/3}=0.020 .
\end{equation}
Thermal activation thus lowers the threshold for uniform reversal by 2\,\% of $F_c$. With the gradient energy above, this is not the cheapest path. At $0.98F_c$ the cylindrical saddle costs 0.12 eV against 0.35 eV for uniform reversal, and it reaches 0.357 eV near $0.94F_c$, so the threshold falls by about 6\,\%. Near $F_c$ the nucleus area scales as $\kappa/(c_3s)\propto f^{-1/2}$, so its barrier goes as $f$ rather than $f^{3/2}$ until the nucleus outgrows the column.

When the film is heated, the temperature dependence of $\alpha$ can have a larger effect. If $\alpha$ is proportional to $T_C-T$ with a rough $T_C=700$ K, and $\beta$ is fixed, then heating from 300 K to 358 K multiplies $F_c$ by $(342/400)^{3/2}=0.79$.

\textbf{Real films.} The chosen $P_0$ is of the size measured as a film average in doped hafnia; the local polarisation of a region that reverses as a whole can be larger. The chosen $F_c$ is uncertain, because films switch at roughly 1 MV/cm and that field need not be the intrinsic one. At fixed $F/F_c$ the barrier is proportional to $P_0F_c$, so doubling $F_c$ doubles it. A rough breakdown field of 4 MV/cm is twice the chosen $F_c$; an intrinsic field above it could not be reached in a static measurement. Real films need not reverse uniformly. In the estimate above, giving up uniformity changes the barrier at 1 MV/cm from 44 eV, for a column 10 nm wide, to 5.9 eV; the first value is proportional to the column's area. Even 5.9 eV, or 4.6 eV for the relaxed saddle, is far above 0.357 eV, so this ideal nucleus does not account for switching at that field either. That defects or interfaces supply easier starting points is a plausible conjecture, which this model does not test. The three-halves law is thus a statement about the intrinsic limit of a uniform region, and a measured switching field should not be inserted for $F_c$ without evidence that the region reverses as a whole and that thermal activation lowers its threshold only slightly. The remaining values are in the numerical output.

\section*{Calculated quantities}
\begin{verbatim}
INPUT (rough round values, doped-hafnia regime)
zero-field polarisation P0 = 20.0 uC/cm2
intrinsic coercive field Fc = 2.00 MV/cm
film thickness = 10.0 nm
alpha = 0.2891 a.u., beta = 2.3657e+04 a.u.
RESULTS
polarisation at the fold Pc = 11.55 uC/cm2
zero-field barrier density U0 = 0.1622 eV/nm3
prefactor of (1-F/Fc)^1.5 in units of U0 = 0.9677
first relative correction / (1-F/Fc) = 0.02782 (1/36 = 0.02778)
F (MV/cm) | barrier (eV/nm3) | 3/2 law (eV/nm3) | law/barrier | local exponent
0.00 | 1.6216e-01 | 1.5692e-01 | 0.96770 | 1.5396
1.00 | 5.6317e-02 | 5.5480e-02 | 0.98513 | 1.5162
1.60 | 1.4116e-02 | 1.4035e-02 | 0.99430 | 1.5059
1.80 | 4.9763e-03 | 4.9623e-03 | 0.99719 | 1.5029
1.90 | 1.7569e-03 | 1.7544e-03 | 0.99860 | 1.5014
1.98 | 1.5697e-04 | 1.5692e-04 | 0.99972 | 1.5003
barrier at 0.9 Fc, converted = 4.976e-06 eV/angstrom3
largest error of the law, F from 0 to 0.995 Fc = 3.23 %
exponent when the third derivative vanishes = 1.2500
NEGLECTED: NUCLEATION (F = Fc/2)
wall half-width (rough) = 0.50 nm
wall energy = 0.216 eV/nm2
critical radius = 0.87 nm
nucleus barrier = 5.91 eV
coherent barrier, 10 nm wide column = 44.2 eV
NEGLECTED: TEMPERATURE
column volume = 785.4 nm3
attempt rate (rough) = 1e+12 1/s, pulse = 1e-06 s
barrier crossed in the pulse at 300 K = 0.357 eV
thermal lowering of coherent threshold = 2.03 % of Fc
Curie temperature (rough) = 700 K
Fc at 358 K / Fc at 300 K = 0.791
NEGLECTED: SiO2 INTERLAYER, NO INTERFACE CHARGE
interlayer thickness = 0.50 nm, permittivity (rough) = 3.9
lambda/alpha = 0.550
relaxed polarisation at zero voltage = 13.41 uC/cm2
film field at zero voltage = -1.92 MV/cm
SiO2 field at zero voltage = 38.3 MV/cm
threshold voltage without / with interlayer = 2.00 / 0.611 V
stack barrier at 0.9 of threshold = 1.007e-02 eV/nm2
interlayer thickness that removes the double well = 0.918 nm
NEGLECTED: BREAKDOWN (rough fields)
hafnia film = 4 MV/cm, Fc/breakdown = 0.50
SiO2 = 15 MV/cm, field/breakdown = 2.56
\end{verbatim}
